\section*{Transit-time response of a p-i-n photodiode: solution key (40 marks)}

\textbf{Premises for all problems.} The intrinsic layer $0<x<W$ is fully depleted and lies between a p contact at $x=0$ and an n contact at $x=W$. The contacts are plane equipotentials held at constant voltage, and the permittivity of the layer is uniform. Electrons drift towards $x=W$ with constant saturated speed $v_e$, holes towards $x=0$ with constant saturated speed $v_h$. Diffusion, recombination, trapping and the field of the photogenerated charge are left out. Light generates pairs in the intrinsic layer alone and crosses it without delay.

\textbf{Conventions.} The time factor is $e^{+j\omega t}$ with $\omega=2\pi f$. The impulse response $h(t)$ is the current after a short light pulse at $t=0$, divided by the total charge delivered, so that
\begin{equation}
H(\omega)=\int_0^\infty h(t)\,e^{-j\omega t}\,dt ,\qquad H(0)=1 .
\end{equation}
The 3 dB frequency $f_{3\mathrm{dB}}$ is the lowest frequency at which $|H|^2=1/2$. The transit times are $\tau_e=W/v_e$ and $\tau_h=W/v_h$, the transit angles are $\theta_e=\omega\tau_e$ and $\theta_h=\omega\tau_h$, and $u=x/W$ is the scaled position.

\section*{Problem 1. One electron-hole pair (6 marks)}

A pair is generated at position $x$ at time $t=0$.

(a) Find the current in the external circuit and the total charge delivered. [3]

(b) Find the transfer function $P(u,\omega)$ of the pair. [3]

\textbf{Solution.}

(a) By the Ramo theorem, a charge moving between plane electrodes a distance $W$ apart induces a current equal to the charge times its velocity divided by $W$. Electron and hole have opposite charges and opposite velocities, so their currents add. The electron contributes $qv_e/W$ until it reaches the n contact at $t=(W-x)/v_e$. The hole contributes $qv_h/W$ until it reaches the p contact at $t=x/v_h$. The total charge is
\begin{equation}
Q=\frac{qv_e}{W}\,\frac{W-x}{v_e}+\frac{qv_h}{W}\,\frac{x}{v_h}
=q(1-u)+qu=q .
\end{equation}
One pair therefore delivers one elementary charge, shared between the carriers in proportion to the distances they travel.

(b) Each current is a rectangular pulse. Division by $q$ and integration give
\begin{equation}
P(u,\omega)=\int_0^{(1-u)\tau_e}\frac{e^{-j\omega t}}{\tau_e}\,dt
+\int_0^{u\tau_h}\frac{e^{-j\omega t}}{\tau_h}\,dt
=\frac{1-e^{-j\theta_e(1-u)}}{j\theta_e}+\frac{1-e^{-j\theta_h u}}{j\theta_h} .
\end{equation}
For $\omega\to0$ the two terms become $1-u$ and $u$, which again add to 1.

\section*{Problem 2. Generation at one edge (6 marks)}

All pairs are generated in a thin sheet at one edge of the layer.

(a) Find $|H|$. [3]

(b) Find $f_{3\mathrm{dB}}$. [3]

\textbf{Solution.}

(a) For a sheet at the p edge, $u=0$. The holes travel no distance and drop out, while every electron crosses the whole layer. With $v=v_e$ and $\theta=\omega W/v$, Problem 1 gives
\begin{equation}
H=\frac{1-e^{-j\theta}}{j\theta}=e^{-j\theta/2}\,\frac{\sin(\theta/2)}{\theta/2},
\qquad
|H|=\left|\frac{\sin(\theta/2)}{\theta/2}\right| .
\end{equation}
A sheet at the n edge gives the same formula with $v=v_h$.

(b) Put $y=\theta/2$. The half-power condition is
\begin{equation}
\frac{\sin y}{y}=\frac{1}{\sqrt2} .
\end{equation}
The derivative of $\sin y/y$ is $(y\cos y-\sin y)/y^2$. Its numerator vanishes at $y=0$ and has the derivative $-y\sin y$, which is negative for $0<y<\pi$. The ratio therefore falls steadily on this interval, and there is one root, $y=1.392$. For $y\ge\pi$ the modulus is at most $1/\pi$, which is less than $1/\sqrt2$, so no further root exists. From $f=\theta v/(2\pi W)=yv/(\pi W)$,
\begin{equation}
f_{3\mathrm{dB}}=0.443\,\frac{v}{W} .
\end{equation}

\section*{Problem 3. Uniform generation (10 marks)}

Pairs are generated with equal density throughout the layer.

(a) Find $h(t)$ and $H(\omega)$ for arbitrary $v_e$ and $v_h$. [4]

(b) Specialise to $v_e=v_h=v$ and find $|H|^2$. [2]

(c) Show that $|H|^2$ never rises with frequency, and find $f_{3\mathrm{dB}}$. [4]

\textbf{Solution.}

(a) After a time $t<\tau_e$, the electrons that started within a distance $v_et$ of the n contact have left the layer. The fraction $1-t/\tau_e$ is still moving. The same argument holds for the holes at the p contact. Hence
\begin{equation}
h(t)=\frac{1}{\tau_e}\left(1-\frac{t}{\tau_e}\right)_{t<\tau_e}
+\frac{1}{\tau_h}\left(1-\frac{t}{\tau_h}\right)_{t<\tau_h},
\end{equation}
where each term is zero outside the interval shown. Each term has the area $1/2$, so each carrier type delivers half the charge. With $s=t/\tau$, the transform of one term is
\begin{equation}
g(\theta)=\int_0^1(1-s)\,e^{-j\theta s}\,ds
=\frac{1}{j\theta}-\frac{1-e^{-j\theta}}{(j\theta)^2}
=\frac{1-j\theta-e^{-j\theta}}{\theta^2} ,
\end{equation}
and the response is
\begin{equation}
H=g(\theta_e)+g(\theta_h) .
\end{equation}
Averaging $P(u,\omega)$ of Problem 1 over $0<u<1$ gives the same sum.

(b) For equal velocities both angles equal $\theta=\omega W/v$, and
\begin{equation}
H=\frac{2\left(1-j\theta-e^{-j\theta}\right)}{\theta^2} .
\end{equation}
The bracket has the real part $1-\cos\theta$ and the imaginary part $-(\theta-\sin\theta)$. Therefore
\begin{equation}
|H|^2=\frac{4\left[(1-\cos\theta)^2+(\theta-\sin\theta)^2\right]}{\theta^4}
=\frac{4\left(\theta^2+2-2\cos\theta-2\theta\sin\theta\right)}{\theta^4} .
\end{equation}

(c) Let $N=\theta^2+2-2\cos\theta-2\theta\sin\theta$, so that $N'=2\theta(1-\cos\theta)$. Then
\begin{equation}
\frac{d|H|^2}{d\theta}=\frac{4(\theta N'-4N)}{\theta^5}
=-\frac{16}{\theta^5}\left(2\sin\frac{\theta}{2}-\theta\cos\frac{\theta}{2}\right)^2\le0 ,
\end{equation}
where the last step uses $1-\cos\theta=2\sin^2(\theta/2)$, $1+\cos\theta=2\cos^2(\theta/2)$ and $\sin\theta=2\sin(\theta/2)\cos(\theta/2)$. The derivative vanishes at isolated points at most, so $|H|^2$ passes through $1/2$ once. The root is $\theta=3.477$, and
\begin{equation}
f_{3\mathrm{dB}}=0.553\,\frac{v}{W} .
\end{equation}
At equal $v$ and $W$ this exceeds the result for edge generation by the factor $1.25$.

\section*{Problem 4. An effective velocity (9 marks)}

Generation is uniform, but $v_e\ne v_h$.

(a) Find $|H|^2$ up to the order $\omega^2$. [4]

(b) The two transit times are to be replaced by one power mean,
\begin{equation}
\bar\tau=\left(\frac{\tau_e^{\,p}+\tau_h^{\,p}}{2}\right)^{1/p} .
\end{equation}
Find the exponent $p$ that reproduces (a) to second order in the difference of the transit times. Deduce an approximate formula for $f_{3\mathrm{dB}}$. [5]

\textbf{Solution.}

(a) Let angle brackets denote averages weighted with $h(t)$. Expansion of the exponential gives
\begin{equation}
H=1-j\omega\langle t\rangle-\tfrac12\omega^2\langle t^2\rangle+O(\omega^3),
\qquad
|H|^2=1-\omega^2\left(\langle t^2\rangle-\langle t\rangle^2\right)+O(\omega^4) .
\end{equation}
The initial fall is thus set by the variance of the impulse response. From $h(t)$ of Problem 3,
\begin{equation}
\langle t\rangle=\frac{\tau_e+\tau_h}{6},\qquad
\langle t^2\rangle=\frac{\tau_e^2+\tau_h^2}{12},
\end{equation}
and therefore
\begin{equation}
|H|^2=1-\frac{\omega^2}{18}\left(\tau_e^2+\tau_h^2-\tau_e\tau_h\right)+O(\omega^4) .
\end{equation}
For equal transit times $\tau$ the bracket reduces to $\tau^2$.

(b) The single time $\bar\tau$ must satisfy $\bar\tau^2=\tau_e^2+\tau_h^2-\tau_e\tau_h$. Write $\tau_e=\tau_0(1-\delta)$ and $\tau_h=\tau_0(1+\delta)$. The required value is
\begin{equation}
\tau_e^2+\tau_h^2-\tau_e\tau_h=\tau_0^2\left(1+3\delta^2\right) .
\end{equation}
In the power mean the odd powers of $\delta$ cancel, which leaves
\begin{equation}
\bar\tau^2=\tau_0^2\left[1+\frac{p(p-1)}{2}\,\delta^2+O(\delta^4)\right]^{2/p}
=\tau_0^2\left[1+(p-1)\,\delta^2+O(\delta^4)\right] .
\end{equation}
Comparison gives $p-1=3$, so $p=4$. With $\bar\tau=W/\bar v$ this is the fourth-power rule
\begin{equation}
\frac{1}{\bar v^{\,4}}=\frac12\left(\frac{1}{v_e^{\,4}}+\frac{1}{v_h^{\,4}}\right) .
\end{equation}
The match has been made at low frequency. The approximation consists in using the equal-velocity curve of Problem 3 with this $\bar v$ up to the half-power point:
\begin{equation}
f_{3\mathrm{dB}}\approx 0.553\,\frac{\bar v}{W} .
\end{equation}

\section*{Problem 5. A thin InGaAs diode at 1550~nm (9 marks)}

An InGaAs p-i-n diode has an intrinsic layer of thickness $W=1$~$\mu$m and is illuminated at 1550~nm through the p contact. For the model, take the assumed saturated speeds $v_e=70000$~m/s and $v_h=50000$~m/s and the assumed absorption coefficient $\alpha=0.7$~$\mu$m$^{-1}$. Reflection is set to zero, the light passes once, and each absorbed photon creates one pair.

(a) Estimate $f_{3\mathrm{dB}}$ from the fourth-power rule, and compare it with the root of the full expression for uniform generation. [3]

(b) Replace uniform generation by exponential absorption and find $f_{3\mathrm{dB}}$ again. [4]

(c) Find the responsivity at low frequency and at the 3 dB frequency. [2]

\textbf{Solution.}

(a) The transit times are $\tau_e=14.3$~ps and $\tau_h=20.0$~ps. The rule gives $\bar v=56119$~m/s and
\begin{equation}
f_{3\mathrm{dB}}\approx 0.553\,\frac{\bar v}{W}=31.1\ \mathrm{GHz} .
\end{equation}
For the direct solution, insert $\theta_e=(v_h/v_e)\,\theta_h$ into $|g(\theta_e)+g(\theta_h)|^2=1/2$. The lowest root is $\theta_h=3.96$, which corresponds to
\begin{equation}
f_{3\mathrm{dB}}=\frac{\theta_h v_h}{2\pi W}=31.5\ \mathrm{GHz} .
\end{equation}
For these speeds the fourth-power rule lies below the direct solution by 1.5\%.

(b) By the Beer-Lambert law the generation density is proportional to $e^{-\alpha x}$. With $A=\alpha W=0.700$, the normalised weight of the position $u$ is
\begin{equation}
w(u)=\frac{A\,e^{-Au}}{1-e^{-A}},\qquad \int_0^1w(u)\,du=1 .
\end{equation}
The response is the average of the pair response of Problem 1, $H=\int_0^1w(u)P(u,\omega)\,du$. The two integrals are elementary:
\begin{align}
H={}&\frac{1}{j\theta_e}\left[1-\frac{A\left(e^{-j\theta_e}-e^{-A}\right)}{(1-e^{-A})(A-j\theta_e)}\right]\nonumber\\
&+\frac{1}{j\theta_h}\left[1-\frac{A\left(1-e^{-A-j\theta_h}\right)}{(1-e^{-A})(A+j\theta_h)}\right] .
\end{align}
For $A\to0$ the weight tends to 1 and the result of Problem 3 returns. At the present $A$ the lowest root of $|H|^2=1/2$ is $\theta_h=4.13$, so that
\begin{equation}
f_{3\mathrm{dB}}=32.8\ \mathrm{GHz} .
\end{equation}

(c) The absorbed fraction of the light is $1-e^{-A}=0.503$. A photon carries the energy $hc/\lambda$, and each absorbed photon delivers one elementary charge. The low-frequency responsivity is therefore
\begin{equation}
R_0=\left(1-e^{-A}\right)\frac{q\lambda}{hc}=0.629\ \mathrm{A/W} .
\end{equation}
At the 3 dB frequency the current amplitude per unit amplitude of optical power is $R_0/\sqrt2=0.445$~A/W. With the assumed speeds and absorption coefficient, the model diode thus has a transit-time limit of 32.8~GHz.